# The least-energy rectangular write pulse for a spin-torque memory bit: a program that tests the result

```python
"""
Result under test: a rectangular write pulse of current I through a constant
resistance R, with required duration t = Q/(I - Ic), has Joule energy
E = R*Q*I**2/(I - Ic), least at I = 2*Ic, where E = 4*R*Q*Ic.
Ic: critical current; Q: constant with the unit of charge; i = I/Ic.
Macrospin model used to examine the time law: theta is the angle from the
initial direction, tau the relaxation time, Delta the energy barrier / kT,
tau*dtheta/dt = (i - cos theta)*sin theta.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- chosen parameters (SI), rough regime of an MgO junction ----------
Ic, R, Q = 40e-6, 5e3, 0.4e-12
diameter, barrier = 40e-9, 1e-9
tau, Delta, temperature = 1e-9, 60.0, 300.0
R_par, tmr, V_half = 3e3, 1.0, 0.5          # low-bias R, TMR ratio, bias scale
breakdown_field = 1e9                       # V/m
lead_length, lead_kappa = 30e-9, 20.0       # heat path on each side of barrier
ic_drop_per_K = 2e-3                        # relative fall of Ic per kelvin


def pulse_time(current):
    return Q / (current - Ic)


def pulse_energy(current):
    return current**2 * R * pulse_time(current)


def best_ratio(energy_of_i):
    """Current ratio i of least energy, searched between 1.2 and 4."""
    found = minimize_scalar(energy_of_i, bounds=(1.2, 4.0), method="bounded",
                            options={"xatol": 1e-7})
    return found.x


# ---------- main result: symbolic and numerical minimum ----------
I_s, Ic_s, R_s, Q_s = sp.symbols("I I_c R Q", positive=True)
E_s = I_s**2 * R_s * Q_s / (I_s - Ic_s)
roots = sp.solve(sp.diff(E_s, I_s), I_s)
assert roots == [2 * Ic_s]
curvature = sp.simplify(sp.diff(E_s, I_s, 2).subs(I_s, 2 * Ic_s))
assert curvature.is_positive
square_form = (4 * R_s * Q_s * Ic_s
               + R_s * Q_s * (I_s - 2 * Ic_s)**2 / (I_s - Ic_s))
assert sp.simplify(E_s - square_form) == 0

i_best = best_ratio(lambda i: pulse_energy(i * Ic) / 1e-12)
E_min = pulse_energy(2 * Ic)
assert abs(i_best - 2) < 1e-4
assert abs(pulse_energy(i_best * Ic) / (4 * R * Q * Ic) - 1) < 1e-8
wide = np.linspace(1.001, 100, 200001)
assert np.all(pulse_energy(wide * Ic) >= 4 * R * Q * Ic * (1 - 1e-12))
for i in (1.25, 1.5, 3.7):
    partner = i / (i - 1)
    assert abs(pulse_energy(i * Ic) / pulse_energy(partner * Ic) - 1) < 1e-10


# ---------- time law from the three-dimensional equation of motion ----------
def cross(a, b):
    return (a[1]*b[2] - a[2]*b[1], a[2]*b[0] - a[0]*b[2], a[0]*b[1] - a[1]*b[0])


def spin_time(i, start, stop, alpha=0.03):
    """Time/tau from angle start to stop; Gilbert damping, easy axis z,
    spin torque of strength i*alpha; time unit 1/(gamma*B_anisotropy)."""
    def rhs(t, m):
        precession = cross(m, (0.0, 0.0, m[2]))
        spin = cross(m, cross(m, (0.0, 0.0, 1.0)))
        T = [-p + i * alpha * s for p, s in zip(precession, spin)]
        mT = cross(m, T)
        return [(a + alpha * b) / (1 + alpha**2) for a, b in zip(T, mT)]

    def arrived(t, m):
        return np.arctan2(np.hypot(m[0], m[1]), m[2]) - stop
    arrived.terminal = True
    relax = (1 + alpha**2) / alpha
    run = solve_ivp(rhs, (0, 60 * relax), [np.sin(start), 0.0, np.cos(start)],
                    method="DOP853", rtol=1e-8, atol=1e-11, events=arrived)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0] / relax


def full_time(i, start):
    """Time/tau from start to pi/2, by quadrature in x = ln tan(theta/2)."""
    return quad(lambda x: 1 / (i + np.tanh(x)),
                np.log(np.tan(start / 2)), 0, epsabs=1e-11, epsrel=1e-11)[0]


small = {i: spin_time(i, 0.001, 0.05) for i in (1.5, 1.8, 2.0, 2.2, 3.0)}
for i, t in small.items():
    assert abs(t * (i - 1) / np.log(50) - 1) < 5e-3
spin_energy = {i: i**2 * t for i, t in small.items()}
assert min(spin_energy, key=spin_energy.get) == 2.0
for i in (1.5, 3.0):
    assert abs(spin_time(i, 0.01, np.pi / 2) / full_time(i, 0.01) - 1) < 1e-4

# ---------- neglected effect: full trajectory to pi/2 ----------
t_opt = pulse_time(2 * Ic)
theta0 = np.exp(brentq(lambda s: full_time(2, np.exp(s)) - t_opt / tau,
                       np.log(1e-8), np.log(0.1)))
i_path = best_ratio(lambda i: i**2 * full_time(i, theta0))

# ---------- neglected effect: thermal agitation during the pulse ----------
# Small-angle noise is joined to a noiseless large-angle path. Agitation at all
# angles (Fokker-Planck equation) puts the optimum near 1.83 Ic.
rng = np.random.default_rng(5)
for i, span in ((0.0, 2.0), (1.5, 2.0), (2.0, 1.5)):
    steps, n = 600, 40000
    dt = span / steps
    xy = rng.normal(0, np.sqrt(1 / (2 * Delta)), (2, n))
    for _ in range(steps):
        xy += (i - 1) * xy * dt + np.sqrt(dt / Delta) * rng.normal(size=(2, n))
    square = (xy**2).sum(axis=0)
    law = (i * np.exp(2 * (i - 1) * span) - 1) / ((i - 1) * Delta)
    assert abs(square.mean() / law - 1) < 0.04      # sampling and step error
    assert abs(np.mean(square < law / 4) - (1 - np.exp(-0.25))) < 0.015

error_prob = theta0**2 * Delta / 2      # (i-1)/i = 1/2 at i = 2


def theta_eff(i):
    return np.sqrt(error_prob * i / ((i - 1) * Delta))


i_noise = best_ratio(lambda i: i**2 * full_time(i, theta_eff(i)))


# ---------- neglected effect: resistance falls with bias ----------
# Holds for the rare slow bit, antiparallel during the whole pulse, and for a
# spin torque proportional to current. For the energy averaged over all bits
# the optimum is near 1.85 Ic. With a torque proportional to voltage, closer to
# a tunnel junction, the falling resistance alone leaves it at 2.01 Ic.
def R_anti(current):
    def mismatch(V):
        return V - current * R_par * (1 + tmr / (1 + (V / V_half)**2))
    return brentq(mismatch, 0, current * R_par * (1 + tmr) * 1.001) / current


i_bias = best_ratio(lambda i: i**2 * R_anti(i * Ic) / (i - 1))
assert R_anti(2.2 * Ic) < R_anti(2 * Ic) and i_bias > 2


def energy_all(i):
    return i**2 * R_anti(i * Ic) * full_time(i, theta_eff(i))


i_all = best_ratio(energy_all)
loss_all = energy_all(2.0) / energy_all(i_all) - 1
assert loss_all >= 0

# ---------- neglected effect: heating lowers Ic ----------
area = np.pi * diameter**2 / 4
R_thermal = lead_length / (lead_kappa * area) / 2     # two paths in parallel


def heated_energy(i):
    power = (i * Ic)**2 * R
    Ic_hot = Ic * (1 - ic_drop_per_K * R_thermal * power)
    return power * Q / (i * Ic - Ic_hot)


i_heat = best_ratio(lambda i: heated_energy(i) / 1e-12)
assert abs(i_heat - 2) < 1e-4
power_opt = (2 * Ic)**2 * R
heat_rise = R_thermal * power_opt

# ---------- neglected effect: typical bit flips early ----------
theta_med = np.sqrt(np.log(2) / Delta)


def boltzmann(a):
    return np.sin(a) * np.exp(-Delta * np.sin(a)**2)


share = quad(boltzmann, 0, theta_med)[0] / quad(boltzmann, 0, np.pi / 2)[0]
assert abs(share - 0.5) < 0.02          # small-angle form, error of order 1/Delta
t_med = tau * full_time(2, theta_med)
E_typical = (2 * Ic)**2 * (R * t_med + R_par * (t_opt - t_med))

# ---------- barrier field ----------
V_opt = 2 * Ic * R
I_break = breakdown_field * barrier / R
barrier_eV = Delta * const.k * temperature / const.e

# ---------- output ----------
print(f"critical current Ic = {Ic*1e6:.1f} uA")
print(f"constant resistance R = {R/1e3:.1f} kOhm")
print(f"time-law constant Q = {Q*1e12:.2f} pC")
print(f"junction diameter = {diameter*1e9:.0f} nm, barrier = {barrier*1e9:.1f} nm")
print(f"critical current density = {Ic/area/1e10:.2f} MA/cm2")
print(f"numerical optimum I/Ic = {i_best:.5f}")
print(f"optimum current = {2*Ic*1e6:.1f} uA")
print(f"optimum duration = {t_opt*1e9:.2f} ns")
print(f"voltage at optimum = {V_opt:.3f} V")
print(f"power at optimum = {power_opt*1e6:.1f} uW")
print(f"minimum energy = {E_min*1e12:.4f} pJ = {E_min/const.e/1e6:.3f} MeV")
print("table: I/Ic, I (uA), duration (ns), energy (pJ), E/Emin")
for i in (1.1, 1.25, 1.5, 2.0, 3.0, 4.0, 5.0):
    E = pulse_energy(i * Ic)
    print(f"  {i:.2f}  {i*Ic*1e6:6.1f}  {pulse_time(i*Ic)*1e9:7.3f}"
          f"  {E*1e12:.4f}  {E/E_min:.4f}")
print("spin dynamics, 0.001 to 0.05 rad: I/Ic, t/tau, (I/Ic-1)*t/tau")
for i, t in small.items():
    print(f"  {i:.1f}  {t:.4f}  {t*(i-1):.4f}")
print(f"ln(50) = {np.log(50):.4f}")
print(f"relaxation time tau = {tau*1e9:.1f} ns, Delta = {Delta:.0f}")
print(f"starting angle matching the pulse at 2 Ic = {theta0:.3e} rad")
print(f"error probability with small-angle agitation = {error_prob:.2e}")
print(f"optimum I/Ic, full trajectory = {i_path:.3f}")
print(f"optimum I/Ic, trajectory and small-angle agitation = {i_noise:.3f}")
print(f"low-bias R: parallel {R_par/1e3:.1f}, "
      f"antiparallel {R_par*(1+tmr)/1e3:.1f} kOhm")
print(f"bias at which TMR halves = {V_half:.2f} V")
print(f"antiparallel R at Ic = {R_anti(Ic)/1e3:.3f} kOhm")
print(f"antiparallel R at 2 Ic = {R_anti(2*Ic)/1e3:.3f} kOhm")
print(f"slow-bit optimum I/Ic, torque ~ I, bias-dependent R only = {i_bias:.3f}")
print(f"slow-bit optimum I/Ic, torque ~ I, trajectory + small-angle agitation + bias = {i_all:.3f}")
print(f"extra energy at 2 Ic against that optimum = {100*loss_all:.2f} %")
print(f"heat path: {lead_length*1e9:.0f} nm each side, {lead_kappa:.0f} W/(m K)")
print(f"thermal resistance = {R_thermal/1e6:.3f} K/uW")
print(f"temperature rise at 2 Ic = {heat_rise:.1f} K")
print(f"assumed fall of Ic = {100*ic_drop_per_K:.1f} % per K")
print(f"fall of Ic at optimum = {100*ic_drop_per_K*heat_rise:.2f} %")
print(f"optimum I/Ic (unheated Ic), with heating = {i_heat:.4f}")
print(f"minimum energy with heating = {heated_energy(2)*1e12:.4f} pJ")
print(f"median start {theta_med:.3f} rad: without further agitation, reaches pi/2 at {t_med*1e9:.2f} ns")
print(f"energy of that bit in the full pulse = {E_typical*1e12:.3f} pJ")
print(f"barrier field at 2 Ic = {V_opt/barrier/1e8:.1f} MV/cm")
print(f"assumed breakdown field = {breakdown_field/1e8:.0f} MV/cm")
print(f"current at breakdown for constant R = {I_break*1e6:.0f} uA = {I_break/Ic:.1f} Ic")
print(f"thermal barrier at {temperature:.0f} K = {barrier_eV:.2f} eV")
print(f"minimum energy / thermal barrier = {E_min/const.e/barrier_eV:.2e}")
print("tests ok")
```

Running it gives:

```
critical current Ic = 40.0 uA
constant resistance R = 5.0 kOhm
time-law constant Q = 0.40 pC
junction diameter = 40 nm, barrier = 1.0 nm
critical current density = 3.18 MA/cm2
numerical optimum I/Ic = 2.00000
optimum current = 80.0 uA
optimum duration = 10.00 ns
voltage at optimum = 0.400 V
power at optimum = 32.0 uW
minimum energy = 0.3200 pJ = 1.997 MeV
table: I/Ic, I (uA), duration (ns), energy (pJ), E/Emin
  1.10    44.0  100.000  0.9680  3.0250
  1.25    50.0   40.000  0.5000  1.5625
  1.50    60.0   20.000  0.3600  1.1250
  2.00    80.0   10.000  0.3200  1.0000
  3.00   120.0    5.000  0.3600  1.1250
  4.00   160.0    3.333  0.4267  1.3333
  5.00   200.0    2.500  0.5000  1.5625
spin dynamics, 0.001 to 0.05 rad: I/Ic, t/tau, (I/Ic-1)*t/tau
  1.5  7.8220  3.9110
  1.8  4.8893  3.9115
  2.0  3.9116  3.9116
  2.2  3.2598  3.9117
  3.0  1.9560  3.9119
ln(50) = 3.9120
relaxation time tau = 1.0 ns, Delta = 60
starting angle matching the pulse at 2 Ic = 5.720e-05 rad
error probability with small-angle agitation = 9.82e-08
optimum I/Ic, full trajectory = 1.936
optimum I/Ic, trajectory and small-angle agitation = 1.885
low-bias R: parallel 3.0, antiparallel 6.0 kOhm
bias at which TMR halves = 0.50 V
antiparallel R at Ic = 5.512 kOhm
antiparallel R at 2 Ic = 4.867 kOhm
slow-bit optimum I/Ic, torque ~ I, bias-dependent R only = 2.313
slow-bit optimum I/Ic, torque ~ I, trajectory + small-angle agitation + bias = 2.154
extra energy at 2 Ic against that optimum = 0.40 %
heat path: 30 nm each side, 20 W/(m K)
thermal resistance = 0.597 K/uW
temperature rise at 2 Ic = 19.1 K
assumed fall of Ic = 0.2 % per K
fall of Ic at optimum = 3.82 %
optimum I/Ic (unheated Ic), with heating = 2.0000
minimum energy with heating = 0.3082 pJ
median start 0.107 rad: without further agitation, reaches pi/2 at 2.46 ns
energy of that bit in the full pulse = 0.224 pJ
barrier field at 2 Ic = 4.0 MV/cm
assumed breakdown field = 10 MV/cm
current at breakdown for constant R = 200 uA = 5.0 Ic
thermal barrier at 300 K = 1.55 eV
minimum energy / thermal barrier = 1.29e+06
tests ok
```
